# Bird's-beak length from alternating diffusion, viscous flow and interface motion

## Result and model

For the model oxidation below, the bird's beak is about 543 to 544 nm long after 0.5 h, with a numerical uncertainty of a few nanometres. The time-step error is first order. Refining the mesh from 16 to 64 columns changes the length by 0.4 percent, but the successive changes do not yet show a definite order of convergence. The result therefore supports a length to a few nanometres, not an asymptotic mesh law.

Silicon lies below an oxide whose lower and upper surfaces are $y=b(x,t)$ and $y=s(x,t)$. Gas touches the oxide for $x>0$; a nitride mask covers it for $x<0$. The beak length is the distance from the mask edge inward to the point where the oxide is 10 nm thicker than the original pad. Another threshold would define another length.

Each time step has three parts:

1. Find the oxidant concentration in the present oxide.
2. Find the viscous flow and interface stress caused by the new oxide, and repeat parts 1 and 2 until they agree.
3. Move both surfaces.

The silicon is rigid, the oxide is an incompressible Newtonian liquid in plane strain, and inertia, gravity and surface tension are neglected. Diffusion is quasi-steady: the concentration adjusts quickly compared with the surface motion.

## One column by hand

Take first a uniform oxide of thickness $X$ with no mask. Let $c$ be the concentration divided by its value at the gas surface, and $R$ the oxide volume formed per unit area and time. The constants $B$ and $K$ are the parabolic and linear oxidation constants. In steady diffusion $c$ is linear in depth, so supply and reaction give

$$R=\frac B2\frac{1-c_i}{X}=Kc_i ,$$

where $c_i$ is the value at silicon. Multiplying by $2X/B$ gives $1-c_i=2KXc_i/B$. With $A=B/K$,

$$c_i=\frac1{1+2X/A},\qquad R=\frac{B}{A+2X}.$$

Take $B=0.5$ µm²/h and $K=1$ µm/h, so $A=0.5$ µm, and a pad of 0.05 µm. Then $R=0.5/0.6=0.833$ µm/h. A step of 0.05 h forms $0.833\times0.05=0.0417$ µm of oxide.

A fraction $\alpha=0.44$ of this thickness replaces consumed silicon. The interface descends by $0.44\times0.0417=0.0183$ µm, and the remaining 0.0233 µm lifts the oxide. The new thickness is 0.0917 µm. The next rate is $0.5/(0.5+0.1833)=0.732$ µm/h, and the cycle repeats.

The exact uniform result follows from $dX/dt=R$:

$$\int_{X_0}^{X}(A+2X')\,dX'=Bt
\quad\Rightarrow\quad X^2+AX=X_0^2+AX_0+Bt .$$

This is the Deal–Grove law. At 0.5 h the right side is $0.0025+0.025+0.25=0.2775$ µm², so $X=-0.25+\sqrt{0.0625+0.2775}=0.3331$ µm. Ten steps give 0.3406 µm and twenty give 0.3368 µm. Both are too thick, because each step keeps its initial rate while the true rate falls. Halving the step divides the error by 2.055, as expected of a first-order method.

## One wave by hand: why stress needs care

A uniform free flat layer rises without stress. On a flat interface, stress appears when growth varies from place to place; on a curved interface, even uniform growth deforms the oxide and can cause stress. Let $w=(1-\alpha)R$ be the velocity of oxide away from silicon, and $P$ the compressive normal stress there. The reaction law is

$$R=Kc\,e^{-\beta P},\qquad \beta=\frac{\Omega}{kT},$$

with activation volume $\Omega$. Compression slows the reaction and, in this model, tension speeds it up.

**The stress of one wave.** Consider a flat free layer of thickness $d$ and a small growth variation $w\cos qx$. With $y$ measured from silicon, put $Y=qy$, $H=qd$ and

$$v_y=wV(Y)\cos qx,\qquad v_x=-wV'(Y)\sin qx ,$$

which has zero divergence. Write the pressure as $\hat p\cos qx$. The $x$ component of $\nabla p=\eta\nabla^2\mathbf v$ gives $\hat p=\eta qw(V'''-V')$. The $y$ component gives $\hat p'=\eta qw(V''-V)$. Equating the derivative of the first to the second gives $V''''-2V''+V=0$.

At silicon $V=1$ and $V'=0$, the latter because tangential slip is excluded. The solutions with these values are

$$V=\cosh Y+a(\sinh Y-Y\cosh Y)+eY\sinh Y .$$

At the free surface, zero shear requires $V''+V=0$, and zero normal stress, $-\hat p+2\eta qwV'=0$, requires $V'''=3V'$. With $C=\cosh H$ and $S=\sinh H$, these become, after division by 2,

$$C-aHC+e(C+HS)=0,$$
$$-S+a(HS-C)-eHC=0 .$$

The first gives $e=C(aH-1)/(C+HS)$. Insert this in the second and multiply by $C+HS$:

$$-SC-HS^2+HC^2+a(H^2S^2-C^2-H^2C^2)=0 .$$

Since $C^2-S^2=1$, this is $H-SC-a(C^2+H^2)=0$. At silicon $V'=0$, so $P=\hat p=\eta qwV'''(0)=-2a\eta qw$, and

$$P=r_qw,\qquad r_q=2\eta q\frac{SC-H}{C^2+H^2}.$$

For a deep layer $r_q\to2\eta q$: short waves are stiff. For a thin layer $SC-H\approx2H^3/3$, so $r_q\approx\frac43\eta d^3q^4$: a thin free sheet bends easily.

**Two ways to use the stress.** Let $g=-\beta P$, so that $R=Kce^g$. Perturb the uniform state, where $g=0$, by $\delta g$. The diffusion solution with $c=0$ at the gas is proportional to $\sinh q(d-y)$, so its flux into silicon per unit perturbation is $-(B/2)q\coth H$. Balancing it with the perturbed reaction gives

$$-\frac B2q\coth H\,\delta c=K(\delta c+c\,\delta g),$$

and therefore

$$\frac{\delta c}{c}=-\theta\,\delta g,\qquad
\theta=\frac{K}{K+(B/2)q\coth H}.$$

Direct substitution computes the new stress from the old reaction factor. With $m=\beta r_qw$, where $w$ is now the uniform value,

$$\delta g_{\rm new}=-m\left(\frac{\delta c}{c}+\delta g\right)=-m(1-\theta)\,\delta g .$$

Since $m$ grows as $q$ for short waves, sufficiently short waves are amplified.

The other choice holds $c$ fixed but solves for the new $g$ on both sides:

$$\delta g_{\rm new}=-m\left(\frac{\delta c}{c}+\delta g_{\rm new}\right)
\quad\Rightarrow\quad
\delta g_{\rm new}=\frac{m}{1+m}\,\theta\,\delta g .$$

Both factors lie between zero and one, so every wave of this flat problem decays. Mechanically, the reaction acts as a nonlinear dashpot: a larger opposing stress gives a smaller growth velocity.

**Numbers.** Let $\eta=2\times10^{11}$ Pa s, which is 55.6 MPa h, and $\beta=5.27\times10^{-4}$ MPa$^{-1}$. For $d=0.3$ µm, $R=0.5/1.1=0.455$ µm/h and $w=0.56\times0.455=0.255$ µm/h. At $q=2\pi$ µm$^{-1}$ the response is $r_q=419$ MPa h/µm, so $m=0.056$. Also $q\coth H=6.58$ µm$^{-1}$ and $\theta=1/(1+0.25\times6.58)=0.38$. The factors are $-0.035$ for direct substitution and $0.020$ for the dashpot form. Both work for this long wave.

For short waves $\coth H\approx1$ and $m\approx0.0149q$, with $q$ in µm$^{-1}$. Direct substitution becomes unstable when

$$0.0149q\,\frac{0.25q}{1+0.25q}=1 ,$$

or $q\approx71$ µm$^{-1}$, a wavelength of about 89 nm. A finer mesh represents shorter waves and so makes direct substitution worse.

## The general step

**Diffusion.** In a curved oxide $\nabla^2c=0$, with $c=1$ at the gas and no flux through the mask. Let $\mathbf n$ point from oxide into silicon. There

$$\frac B2\frac{\partial c}{\partial n}=-R=-Kce^g .$$

Multiplication by a test function $\phi$ that vanishes at the gas, followed by integration by parts, gives

$$\frac B2\int\nabla c\cdot\nabla\phi\,dA+\int_{\rm Si}Kce^g\phi\,dl=0 .$$

For given $g$ this is a linear system.

**Flow.** The oxide satisfies $\nabla\cdot\boldsymbol\sigma=0$ and $\nabla\cdot\mathbf v=0$, with $\mathbf v=-w\mathbf n$ at silicon. The gas surface is traction-free. The mask is modelled as a thin viscous plate bonded to the oxide. Small-slope bending theory is used, and horizontal motion beneath the mask is neglected, so $v_x=0$ there. This is only approximate where the mask bends: the final slope at its edge is about 0.4, and the lower face of a plate bending about its midplane also moves sideways. If that face were really held against sideways motion, a thin plate would bend about the face instead and be four times as stiff as assumed below. The numerical uncertainty of the beak length does not include this model error. A plate four times as stiff shortens the beak by about 3.5 nm, which is comparable with that uncertainty.

In plate bending the axial strain rate at height $z$ from the midplane is $-zv_y''$. Incompressibility makes the transverse strain rate opposite to the axial one, and zero transverse stress then gives an axial stress of $4\eta_m$ times the axial strain rate. The bending moment per unit curvature rate is

$$\int_{-h_m/2}^{h_m/2}4\eta_mz^2\,dz=\frac{\eta_mh_m^3}{3}.$$

Let $\mathbf e$ be the strain-rate tensor. For a divergence-free test velocity $\delta\mathbf v=-\delta w\,\mathbf n$ at silicon, the interface traction does virtual work $-\mathbf n\cdot\boldsymbol\sigma\mathbf n\,\delta w=P\,\delta w$ per unit length. Hence

$$\int2\eta\,\mathbf e(\mathbf v):\mathbf e(\delta\mathbf v)\,dA
+\frac{\eta_mh_m^3}{3}\int_{\rm mask}v_y''\,\delta v_y''\,dx
=\int_{\rm Si}P\,\delta w\,dl .$$

The free mask edge carries neither moment nor shear force. The two lateral ends of the domain are symmetry planes.

**Reduction to the interface.** The elements are biquadratic in $c$ and $\mathbf v$. Pressure is linear in each element and is eliminated by a penalty of $10^6\eta$ on the divergence. Collect the free velocities in $u$ and the interface velocities in $w$. The discrete equations are

$$K_{uu}u+K_{uw}w=0,\qquad K_{wu}u+K_{ww}w=MP ,$$

where the diagonal matrix $M$ contains interface lengths. Substituting $u=-K_{uu}^{-1}K_{uw}w$ gives

$$P=M^{-1}Sw,\qquad S=K_{ww}-K_{wu}K_{uu}^{-1}K_{uw}.$$

For given $c$, the flow stage solves

$$F(g)=g+\beta M^{-1}Sw=0,\qquad w=(1-\alpha)Kce^g .$$

Since $\partial w_i/\partial g_i=w_i$, Newton's correction satisfies

$$\left[I+\beta M^{-1}S\,{\rm diag}(w)\right]\delta g=-F .$$

Corrections larger than one are scaled down to one.

For positive $c$ this stage has at most one solution. Subtract the equations of two supposed solutions and multiply by $(w_1-w_2)^TM$:

$$(w_1-w_2)^TM(g_1-g_2)=-\beta(w_1-w_2)^TS(w_1-w_2).$$

The left side cannot be negative, because $w$ increases with $g$ at each node. The right side cannot be positive, because $S$ measures dissipation. Both are therefore zero, and $g_1=g_2$. This does not prove that the alternation with diffusion converges; that is checked in each run.

**Motion.** In time $dt$ silicon recedes by $\alpha R\,dt$ along its normal. Its vertical displacement is larger by $\sqrt{1+b_x^2}$. A particle that stays on the upper surface satisfies $v_y=s_t+v_xs_x$. Thus

$$b_t=-\alpha R\sqrt{1+b_x^2},\qquad s_t=v_y-v_xs_x ,$$

and each surface advances by its present velocity times the time step.

Incompressibility makes the flux through the upper surface equal to $\int(1-\alpha)R\,dl$. Adding the silicon recession gives

$$\frac{d}{dt}\int(s-b)\,dx=\int(1-\alpha)R\,dl+\int\alpha R\,dl=\int R\,dl .$$

This balance checks that the flow and the surface motion conserve volume. It holds for any $R$ and any volume-conserving flow, so it does not test the diffusion, the reaction law or the viscous forces. In the 40-step run the area gained and the oxide formed agree to 0.0007 percent.

## How far oxidant first reaches below the mask

Under a flat pad far from the edge, try $c=e^{\kappa x}\cos\kappa(y-d)$, with $y$ measured from silicon. It is harmonic and has no flux at the mask, $y=d$. At silicon the outward normal is $-y$, so the unstressed reaction condition is $(B/2)\partial_yc=Kc$. It gives

$$\kappa\tan\kappa d=\frac{2K}{B}.$$

If $\kappa d$ is small, $\tan\kappa d\approx\kappa d$ and the penetration length is $1/\kappa\approx\sqrt{Bd/(2K)}$. For the pad this estimate is $\sqrt{0.25\times0.05}=0.112$ µm; the full equation gives 0.1155 µm. The decay rate in the two-dimensional calculation agrees with the full equation to 0.03 percent.

The estimate grows as $\sqrt d$. The beak length, however, is not itself a decay length. In the 40-step run below, the oxide at the mask edge gains 0.231 µm, about 23 times the 10 nm threshold. If this gain fell off exponentially with the initial penetration length, the threshold would lie $0.1155\ln23.1=0.363$ µm inside the mask, already about three decay lengths. Oxidation below the edge also thickens the channel through which later oxidant travels, which extends its reach further.

## Convergence of the beak

The calculation uses 1100 °C, an activation volume of 10 Å$^3$, a mask 0.1 µm thick with viscosity $2\times10^{12}$ Pa s, and 1 µm of domain on each side of the edge. The temperature enters only through $\beta$. The oxidation constants and viscosities are round model values, not data fitted to 1100 °C, so the length is not a prediction for a particular process at that temperature. A mesh is labelled by its numbers of columns and layers; the columns are narrower near the edge.

**Time step.** On the $32\times4$ mesh, 10, 20 and 40 steps give 532.0, 538.8 and 542.1 nm. The successive changes are 6.76 and 3.35 nm, with ratio 2.02. For a first-order error $L(\Delta t)=L_0+a\Delta t$,

$$2L(\Delta t/2)-L(\Delta t)=L_0 ,$$

so the estimated correction to the 40-step value is another 3.35 nm.

Large steps make the open oxide too thick but the beak too short. A likely reason is that the rate near the beak tip rises as the channel thickens, whereas the open-field rate falls. Keeping the initial rate through a step then causes errors of opposite sign.

**Mesh.** With 10 time steps the lengths are:

| Mesh | Length (nm) |
|---|---:|
| 16×2 | 533.15 |
| 24×3 | 532.60 |
| 32×4 | 532.01 |
| 48×6 | 531.27 |
| 64×8 | 530.85 |

The last two differ by 0.08 percent. However, doubling from 16 to 32 columns changes the length by 1.14 nm, and doubling from 32 to 64 changes it by 1.17 nm. For an error proportional to a positive power of element size, the second change would be smaller. These meshes are therefore not in a regime from which an order can be read. Greater closeness to the finest result is a weak test, since any steadily decreasing sequence passes it.

The mask edge may be responsible. Near a flat edge the leading concentration variation is $1-c\propto r^{1/2}\sin(\varphi/2)$, where $r$ is the distance from the edge and $\varphi$ the angle from the gas surface. It vanishes at the gas, $\varphi=0$, and has no flux at the mask, $\varphi=\pi$. Its gradient grows as $r^{-1/2}$, which polynomial elements resolve slowly. Whether this or a cancellation of several errors controls the table has not been separated.

**Combined estimate.** Mesh and time corrections can be added if they barely influence each other. For $48\times6$ and 20 steps, addition predicts

$$538.77+531.27-532.01=538.02\ {\rm nm},$$

using unrounded values. The direct run gives the same length to 0.01 nm. Starting from the $32\times4$, 40-step run,

$$L=542.11+3.35-1.17=544.29\ {\rm nm}=0.544\ \text{µm}.$$

The magnitudes of the two corrections add to 4.5 nm. This indicates the numerical uncertainty but does not bound it, because the mesh correction stops at 64 columns, where the lengths are still falling. The remaining mesh error therefore has one sign: meshes graded more strongly toward the mask edge lower the length by a further 1 to 2 nm, to about 543 nm, so the last digit of 544 nm is not settled. Widening the domain to 1.6 µm on each side changes the length by less than 0.1 nm.

## Reading the oxide shape and the stress

At $x=1$ µm the 40-step thickness is 0.3350 µm, compared with 0.3331 µm from the Deal–Grove law. The difference is about half the uniform 20-step error, as expected from the time step. At the mask edge the oxide is 0.281 µm thick; 0.4 µm inside it is 0.080 µm thick.

Without lateral flow, the ratio of surface rise to silicon recession would be $0.56/0.44=1.27$. At $x=-0.2$ µm it is $0.0577/0.0479=1.20$, while at $x=0.1$ µm it is $0.1518/0.1161=1.31$. Oxide has thus been displaced from that part of the masked region toward the open side.

In the last step $P$ lies between $-13$ and $9$ MPa. Since $1/\beta=1896$ MPa, the reaction factor is then between 0.995 and 1.007. Stresses are considerably larger early in the run, when the oxide is thin and growth varies more sharply near the mask edge, so the effect on the beak must be judged from complete runs. Removing the stress dependence lengthens the beak by 0.41 nm on the $24\times3$ mesh and 0.39 nm on the $48\times6$ mesh, both with 10 steps. The shift is smaller than the uncertainty of the absolute length, but it compares runs with the same discretization and is nearly the same on both meshes. For these parameters, stress-dependent reaction hardly affects the beak.

A weak physical effect can still make a poor iteration unstable. On the initial masked pad, a small random disturbance was followed through three passes. From the first to the third, it grows under direct substitution by a mean factor of 1.63 per pass with 24 columns, and by 3.34 with 48. The near doubling agrees with $m\propto q$. In the dashpot form the factors are 0.044 and 0.037, and no time step of the 40-step run needs more than 8 passes.

The small stress effect should not be carried over to colder or faster oxidation. At a given growth pattern and fixed viscosity ratio of mask to oxide, stress is proportional to viscosity. High stress may also change the viscosity and diffusivity, which are constant here, and the reaction law may not hold under strong tension. A surface that folds over itself cannot be written as $y=s(x,t)$ and needs another description. The numerical output lists the remaining comparisons.

## Numbers as computed

```
Temperature: 1100 degC; time: 0.50 h; pad: 0.050 um
B: 0.50 um^2/h; K: 1.00 um/h; A: 0.50 um; alpha: 0.44
Oxide viscosity: 2.0e+11 Pa s; mask: 2.0e+12 Pa s
Mask thickness: 0.10 um; activation volume: 10.0 A^3
beta: 5.2747e-04 1/MPa; 1/beta: 1895.8 MPa
Half width: 1.00 um; beak threshold: 10.0 nm
Flat flow response FE/analytic: 419.428/419.423 MPa h/um
Flat diffusion response FE/analytic: 6.57774/6.57973 1/um
Plate energy FE/analytic: 0.56349/0.56371 MPa h/um
Mask decay FE/analytic: 8.6592/8.6568 1/um
Initial penetration length: 115.52 nm
Perturbation factor per pass, nx=24: direct 1.630, dashpot 0.044
Perturbation factor per pass, nx=48: direct 3.337, dashpot 0.037
Uniform thickness, 10/20 steps: 0.340605/0.336750 um
Uniform extrapolated/Deal-Grove: 0.332895/0.333095 um
Uniform error ratio on halving time step: 2.055
Beak, mesh 16x2, 10 steps: 533.148 nm
Beak, mesh 24x3, 10 steps: 532.599 nm
Beak, mesh 32x4, 10 steps: 532.011 nm
Beak, mesh 48x6, 10 steps: 531.268 nm
Beak, mesh 64x8, 10 steps: 530.845 nm
Beak, mesh 32x4, 10 steps: 532.011 nm
Beak, mesh 32x4, 20 steps: 538.766 nm
Beak, mesh 32x4, 40 steps: 542.111 nm
Largest difference from 64x8, two coarse meshes: 2.304 nm
Largest difference from 64x8, two finer meshes: 1.167 nm
Time difference ratio: 2.020
Beak 48x6, 20 steps, run/additive: 538.015/538.023 nm
Mesh correction 32x4 to 64x8: -1.167 nm
Time correction 40 steps to zero step: 3.345 nm
Corrected beak length: 544.29 nm; indication: 4.51 nm
No-stress beak, nx=24: 533.008 nm; stress shift: -0.409 nm
No-stress beak, nx=48: 531.659 nm; stress shift: -0.391 nm
Profile below: mesh 32x4, 40 steps
x=-0.4 um: thickness 0.07999, silicon recess 0.01347, top rise 0.01652 um
x=-0.2 um: thickness 0.15555, silicon recess 0.04789, top rise 0.05766 um
x=-0.1 um: thickness 0.21736, silicon recess 0.07584, top rise 0.09152 um
x=0.0 um: thickness 0.28128, silicon recess 0.10216, top rise 0.12912 um
x=0.1 um: thickness 0.31796, silicon recess 0.11613, top rise 0.15184 um
x=0.3 um: thickness 0.33263, silicon recess 0.12363, top rise 0.15900 um
x=1.0 um: thickness 0.33496, silicon recess 0.12533, top rise 0.15963 um
Last-step P range: -12.9 to 8.6 MPa
Last-step reaction factor range: 0.9955 to 1.0068
Largest number of passes in a time step: 8
Oxide area gain/formed: 0.329898/0.329896 um^2
Relative area imbalance: 0.0007 percent
```
